# Why EOM-CCSD misses the energy sum for two distant excited fragments: a program that tests the result

```python
"""EOM-CCSD for two non-interacting fragments A and B.

Result under test: the pair has all local roots omega_A and omega_B, but its
simultaneous excitations lie at sigma_A + sigma_B, not at omega_A + omega_B.
  omega : EOM-CCSD excitation energy of one fragment (singles and doubles)
  sigma : eigenvalue of the singles-singles block of Hbar - E of one fragment
  Hbar  : exp(-T) H exp(T), with T = T1 + T2 from the CCSD equations
Mixed triples and quadruples restore omega_A + omega_B.
Fragments are Hubbard chains; all energies are in eV.
"""
from itertools import combinations
from types import SimpleNamespace
import numpy as np
from scipy.linalg import block_diag
from scipy.sparse import csr_matrix, identity, kron


def replacement_matrices(norb, nel):
    """Matrices of a_p^dagger a_q among the occupation strings of one spin."""
    strings = list(combinations(range(norb), nel))
    index = {s: k for k, s in enumerate(strings)}
    e = np.zeros((norb, norb, len(strings), len(strings)))
    for k, s in enumerate(strings):
        for q in s:
            rest = [r for r in s if r != q]
            for p in range(norb):
                if p not in rest:
                    new = tuple(sorted(rest + [p]))
                    sign = (-1) ** (s.index(q) + new.index(p))
                    e[p, q, index[new], k] = sign
    return strings, index, e


def exponential(T, order):
    """Exponential of a nilpotent matrix by its finite power series."""
    total = np.eye(len(T))
    term = np.eye(len(T))
    for k in range(1, order + 1):
        term = term @ T / k
        total += term
    return total


def run_ccsd(h, U, C, occ, on_a):
    """Solve CCSD by Newton steps in the determinant basis."""
    norb, nel = len(h), len(occ)
    virt = [p for p in range(norb) if p not in occ]
    strings, index, e = replacement_matrices(norb, nel)
    n = len(strings)
    one = np.eye(n)
    h_string = np.einsum('pq,pqxy->xy', C.T @ h @ C, e)
    density = np.einsum('ip,iq,pqxy->ixy', C, C, e, optimize=True)
    H = np.kron(h_string, one) + np.kron(one, h_string)
    for u, d in zip(U, density):
        H += u * np.kron(d, d)
    ref = index[tuple(sorted(occ))] * (n + 1)

    def per_determinant(count):
        c = np.array([count(s) for s in strings])
        return np.repeat(c, n), np.tile(c, n)

    level_a = sum(per_determinant(
        lambda s: sum(p in virt and on_a[p] for p in s)))
    level_b = sum(per_determinant(
        lambda s: sum(p in virt and not on_a[p] for p in s)))
    up_a, down_a = per_determinant(lambda s: sum(on_a[p] for p in s))
    neutral = (up_a == up_a[ref]) & (down_a == down_a[ref])

    eye = identity(n, format='csr')
    exc = {(a, i): csr_matrix(e[a, i]) for a in virt for i in occ}
    ops = [kron(x, eye, format='csr') for x in exc.values()]
    ops += [kron(eye, x, format='csr') for x in exc.values()]
    ops += [kron(x, y, format='csr')
            for x in exc.values() for y in exc.values()]
    for a, b in combinations(virt, 2):
        for i, j in combinations(occ, 2):
            same_spin = exc[a, i] @ exc[b, j]
            ops.append(kron(same_spin, eye, format='csr'))
            ops.append(kron(eye, same_spin, format='csr'))
    start = np.zeros(n * n)
    start[ref] = 1.0
    images = np.array([op @ start for op in ops])
    det = np.argmax(np.abs(images), axis=1)
    sign = images[np.arange(len(ops)), det]
    level = level_a + level_b
    assert set(det) == set(np.flatnonzero((level > 0) & (level <= 2)))

    t = np.zeros(len(ops))
    for _ in range(60):
        T = np.zeros_like(H)
        for amplitude, op in zip(t, ops):
            if amplitude != 0.0:
                T += amplitude * op.toarray()
        Hbar = exponential(-T, 2 * nel) @ H @ exponential(T, 2 * nel)
        residual = Hbar[det, ref]
        if np.max(np.abs(residual)) < 1e-10:
            break
        jacobian = Hbar[np.ix_(det, det)] * sign[None, :]
        column = Hbar[:, ref]
        for k, op in enumerate(ops):
            jacobian[:, k] -= (op @ column)[det]
        t = t - np.linalg.solve(jacobian, residual)
    else:
        raise AssertionError("CCSD did not converge")
    return SimpleNamespace(H=H, Hbar=Hbar, E=Hbar[ref, ref], ref=ref, e=e,
                           la=level_a, lb=level_b, level=level,
                           neutral=neutral, t=t, one=one)


def fragment(site_energy, hop, u, nocc):
    """Restricted Hartree-Fock orbitals, then CCSD, of one Hubbard chain."""
    m = len(site_energy)
    h = np.diag(np.array(site_energy, float))
    h -= hop * (np.eye(m, k=1) + np.eye(m, k=-1))
    U = np.full(m, float(u))
    occupation = np.full(m, 2.0 * nocc / m)
    for _ in range(500):
        eps, C = np.linalg.eigh(h + np.diag(U * occupation / 2))
        new = 2 * np.sum(C[:, :nocc] ** 2, axis=1)
        occupation = 0.5 * (occupation + new)
    assert np.max(np.abs(new - occupation)) < 1e-10
    result = run_ccsd(h, U, C, list(range(nocc)), [True] * m)
    result.h, result.U, result.C = h, U, C
    result.nocc, result.eps = nocc, eps
    return result


def join(A, B):
    """CCSD for the pair, solved from scratch with all amplitudes free."""
    ma, mb = len(A.h), len(B.h)
    occ = list(range(A.nocc)) + [ma + i for i in range(B.nocc)]
    return run_ccsd(block_diag(A.h, B.h), np.concatenate([A.U, B.U]),
                    block_diag(A.C, B.C), occ, [True] * ma + [False] * mb)


def roots(system, keep):
    k = np.flatnonzero(keep)
    values = np.linalg.eigvals(system.Hbar[np.ix_(k, k)])
    return np.sort(values.real) - system.E


def check_pair(A, B, AB):
    """Compare the pair spectrum with fragment predictions, root by root."""
    assert abs(AB.E - A.E - B.E) < 1e-8
    inside, outside = np.flatnonzero(AB.neutral), np.flatnonzero(~AB.neutral)
    assert np.max(np.abs(AB.Hbar[np.ix_(inside, outside)])) < 1e-8
    assert np.max(np.abs(AB.Hbar[np.ix_(outside, inside)])) < 1e-8
    wa, wb = roots(A, A.level <= 2), roots(B, B.level <= 2)
    sa, sb = roots(A, A.level == 1), roots(B, B.level == 1)
    # The fragment lists contain the ground state (zero), counted once here.
    excited_a = np.delete(wa, np.argmin(np.abs(wa)))
    excited_b = np.delete(wb, np.argmin(np.abs(wb)))
    predicted = np.sort(np.concatenate(
        [[0.0], excited_a, excited_b, np.add.outer(sa, sb).ravel()]))
    found = roots(AB, AB.neutral & (AB.level <= 2))
    assert len(found) == len(predicted)
    deviation = np.max(np.abs(found - predicted))
    assert deviation < 1e-6
    product = roots(AB, AB.neutral & (AB.la <= 2) & (AB.lb <= 2))
    sums = np.sort(np.add.outer(wa, wb).ravel())
    assert len(product) == len(sums)
    product_deviation = np.max(np.abs(product - sums))
    assert product_deviation < 1e-6
    return len(found), deviation, product_deviation


def singlet_matrix(X):
    """Hbar - E of a dimer in the basis (singlet single, double)."""
    x = X.e[1, 0]
    s = (np.kron(x, X.one) + np.kron(X.one, x))[:, X.ref] / np.sqrt(2)
    d = np.kron(x, x)[:, X.ref]
    W = np.column_stack([s, d])
    return W.T @ (X.Hbar - X.E * np.eye(len(X.Hbar))) @ W


def singlet_pair(AB, top):
    """Singlet-singlet pair root of two dimers, with levels up to top."""
    xa, xb = AB.e[1, 0], AB.e[3, 2]
    ea = np.kron(xa, AB.one) + np.kron(AB.one, xa)
    eb = np.kron(xb, AB.one) + np.kron(AB.one, xb)
    target = (ea @ eb)[:, AB.ref] / 2
    mixed = AB.neutral & (AB.la > 0) & (AB.lb > 0) & (AB.level <= top)
    k = np.flatnonzero(mixed)
    values, vectors = np.linalg.eig(AB.Hbar[np.ix_(k, k)])
    best = np.argmax(np.abs(target[k] @ vectors))
    assert abs(values[best].imag) < 1e-8
    weight = np.abs(vectors[:, best]) ** 2
    by_level = [weight[AB.level[k] == m].sum() for m in (2, 3, 4)]
    return values[best].real - AB.E, np.array(by_level) / by_level[0]


def show(label, value, unit="eV"):
    print(f"{label}: {value:.4f} {unit}".rstrip())


# Two asymmetric dimers: site-energy difference, hopping, repulsion.
parameters = {"A": (2.0, 2.0, 4.0), "B": (2.0, 2.5, 4.0)}
dimers, matrices, omega, sigma, rho2 = {}, {}, {}, {}, {}
for name, (bias, hop, u) in parameters.items():
    X = fragment([-bias / 2, bias / 2], hop, u, 1)
    exact = np.linalg.eigvalsh(X.H)
    assert abs(X.E - exact[0]) < 1e-8
    assert np.allclose(roots(X, X.level <= 2), exact - exact[0], atol=1e-7)
    M = singlet_matrix(X)
    values, vectors = np.linalg.eig(M)
    low = np.argmin(values.real)
    omega[name], sigma[name] = values[low].real, M[0, 0]
    rho2[name] = abs(vectors[1, low] / vectors[0, low]) ** 2
    triplet = roots(X, X.level <= 2)[1]
    triplet_sigma = roots(X, X.level == 1)[0]
    # The triplet has no double to couple to.
    assert abs(triplet - triplet_sigma) < 1e-8
    assert np.min(np.abs(exact - exact[0] - omega[name])) < 1e-7
    X.triplet = triplet
    dimers[name], matrices[name] = X, M
    show(f"{name} site-energy difference", bias)
    show(f"{name} hopping", hop)
    show(f"{name} repulsion U", u)
    show(f"{name} orbital energy, occupied", X.eps[0])
    show(f"{name} orbital energy, virtual", X.eps[1])
    show(f"{name} singles amplitude per spin", X.t[0], "")
    show(f"{name} doubles amplitude", X.t[2], "")
    show(f"{name} CCSD ground energy", X.E)
    show(f"{name} sigma, singlet (S-S element)", M[0, 0])
    show(f"{name} v = <S|Hbar|D>", M[0, 1])
    show(f"{name} w = <D|Hbar|S>", M[1, 0])
    show(f"{name} d = D-D element", M[1, 1])
    show(f"{name} omega, lower singlet", omega[name])
    show(f"{name} omega, upper singlet", np.max(values.real))
    show(f"{name} omega = sigma, triplet", triplet)
    show(f"{name} rho^2 = |R2|^2/|R1|^2, lower singlet", rho2[name], "")

A, B = dimers["A"], dimers["B"]
AB = join(A, B)
count, deviation, product_deviation = check_pair(A, B, AB)
true_sum = omega["A"] + omega["B"]
pair2, _ = singlet_pair(AB, 2)
pair3, _ = singlet_pair(AB, 3)
pair4, weights = singlet_pair(AB, 4)
full = np.linalg.eigvalsh(AB.H)
full = full - full[0]
full_pair = full[np.argmin(np.abs(full - true_sum))]
assert abs(full_pair - true_sum) < 1e-7
assert abs(pair2 - sigma["A"] - sigma["B"]) < 1e-7
assert abs(pair2 - true_sum) > 1e-2
assert 1e-3 < abs(pair3 - true_sum) < abs(pair2 - true_sum)
assert abs(pair4 - true_sum) < 1e-7
assert abs(weights[1] - rho2["A"] - rho2["B"]) < 1e-6
assert abs(weights[2] - rho2["A"] * rho2["B"]) < 1e-6
mixed2 = AB.neutral & (AB.la > 0) & (AB.lb > 0) & (AB.level <= 2)
mixed4 = AB.neutral & (AB.la > 0) & (AB.lb > 0)
triplet_sum = A.triplet + B.triplet
mixed_roots = roots(AB, mixed2)
triplet_pair = mixed_roots[np.argmin(np.abs(mixed_roots - triplet_sum))]
assert abs(triplet_pair - triplet_sum) < 1e-7

show("Pair CCSD ground energy", AB.E)
show("omega_A + omega_B, singlets", true_sum)
show("Pair root, full diagonalization", full_pair)
show("Pair root, EOM-CCSD (mixed doubles)", pair2)
show("Pair root, with mixed triples", pair3)
show("Pair root, with triples and quadruples", pair4)
show("Error of EOM-CCSD pair root", pair2 - true_sum)
show("Error with mixed triples", pair3 - true_sum)
show("Part of error from A", sigma["A"] - omega["A"])
show("Part of error from B", sigma["B"] - omega["B"])
show("Triples/doubles weight in product state", weights[1], "")
show("Quadruples/doubles weight in product state", weights[2], "")
show("Triplet pair root, EOM-CCSD", triplet_pair)
show("Sum of the two triplet energies", triplet_sum)
print("Doubly excited pair states, EOM-CCSD:", int(mixed2.sum()))
print("Doubly excited pair states, full space:", int(mixed4.sum()))
print(f"Dimer pair, largest root deviation: {deviation:.1e} eV")

# Order of the error when the singles-doubles coupling is scaled.
errors = []
for scale in (0.1, 0.05):
    factor = np.array([[1.0, scale], [scale, 1.0]])
    K = np.kron(matrices["A"] * factor, np.eye(2))
    K += np.kron(np.eye(2), matrices["B"] * factor)
    lowest = np.min(np.linalg.eigvals(K).real)
    with_triples = np.min(np.linalg.eigvals(K[:3, :3]).real)
    errors.append([abs(K[0, 0] - lowest), abs(with_triples - lowest)])
orders = np.log2(np.array(errors[0]) / np.array(errors[1]))
assert abs(orders[0] - 2) < 0.05 and abs(orders[1] - 4) < 0.05
show("Order of error in coupling, doubles only", orders[0], "")
show("Order of error in coupling, with triples", orders[1], "")

# Control: symmetric dimers have no coupling of this single to the double.
SA, SB = fragment([0, 0], 2.0, 4.0, 1), fragment([0, 0], 2.5, 4.0, 1)
symmetric_sum = sum(np.min(np.linalg.eigvals(singlet_matrix(X)).real)
                    for X in (SA, SB))
symmetric_pair, _ = singlet_pair(join(SA, SB), 2)
assert abs(symmetric_pair - symmetric_sum) < 1e-7
show("Symmetric dimers, omega_A + omega_B", symmetric_sum)
show("Symmetric dimers, EOM-CCSD pair root", symmetric_pair)

# A four-electron chain, where CCSD is not exact, next to dimer A.
chain = fragment([0.0, 1.0, -1.0, 0.5], 2.5, 3.0, 2)
ccsd_error = chain.E - np.linalg.eigvalsh(chain.H)[0]
assert abs(ccsd_error) > 1e-6
count, deviation, product_deviation = check_pair(chain, A, join(chain, A))
print(f"Chain, CCSD minus full diagonalization: {ccsd_error:.2e} eV")
print("Chain + dimer, EOM-CCSD roots compared:", count)
print(f"Chain + dimer, largest root deviation: {deviation:.1e} eV")
print(f"Same, product space: {product_deviation:.1e} eV")
print("all good")
```

Printed output:

```
A site-energy difference: 2.0000 eV
A hopping: 2.0000 eV
A repulsion U: 4.0000 eV
A orbital energy, occupied: -0.0635 eV
A orbital energy, virtual: 4.0635 eV
A singles amplitude per spin: -0.0316
A doubles amplitude: -0.2132
A CCSD ground energy: -2.6468 eV
A sigma, singlet (S-S element): 6.4611 eV
A v = <S|Hbar|D>: -1.2653 eV
A w = <D|Hbar|S>: -1.4868 eV
A d = D-D element: 9.4793 eV
A omega, lower singlet: 5.9310 eV
A omega, upper singlet: 10.0095 eV
A omega = sigma, triplet: 2.6468 eV
A rho^2 = |R2|^2/|R1|^2, lower singlet: 0.1756
B site-energy difference: 2.0000 eV
B hopping: 2.5000 eV
B repulsion U: 4.0000 eV
B orbital energy, occupied: -0.5623 eV
B orbital energy, virtual: 4.5623 eV
B singles amplitude per spin: -0.0205
B doubles amplitude: -0.1772
B CCSD ground energy: -3.5572 eV
B sigma, singlet (S-S element): 7.3986 eV
B v = <S|Hbar|D>: -1.1545 eV
B w = <D|Hbar|S>: -1.3232 eV
B d = D-D element: 11.2731 eV
B omega, lower singlet: 7.0379 eV
B omega, upper singlet: 11.6338 eV
B omega = sigma, triplet: 3.5572 eV
B rho^2 = |R2|^2/|R1|^2, lower singlet: 0.0976
Pair CCSD ground energy: -6.2040 eV
omega_A + omega_B, singlets: 12.9688 eV
Pair root, full diagonalization: 12.9688 eV
Pair root, EOM-CCSD (mixed doubles): 13.8597 eV
Pair root, with mixed triples: 13.0434 eV
Pair root, with triples and quadruples: 12.9688 eV
Error of EOM-CCSD pair root: 0.8909 eV
Error with mixed triples: 0.0746 eV
Part of error from A: 0.5302 eV
Part of error from B: 0.3607 eV
Triples/doubles weight in product state: 0.2732
Quadruples/doubles weight in product state: 0.0171
Triplet pair root, EOM-CCSD: 6.2040 eV
Sum of the two triplet energies: 6.2040 eV
Doubly excited pair states, EOM-CCSD: 4
Doubly excited pair states, full space: 9
Dimer pair, largest root deviation: 2.0e-11 eV
Order of error in coupling, doubles only: 1.9982
Order of error in coupling, with triples: 3.9901
Symmetric dimers, omega_A + omega_B: 13.8573 eV
Symmetric dimers, EOM-CCSD pair root: 13.8573 eV
Chain, CCSD minus full diagonalization: 1.74e-04 eV
Chain + dimer, EOM-CCSD roots compared: 46
Chain + dimer, largest root deviation: 1.4e-11 eV
Same, product space: 1.3e-11 eV
all good
```
